\section*{Can one slab with unlike faces give either surface energy?}

\section*{Question}

I am calculating surface energies for an oxide film made of alternating A and B planes. My slab has $N$ planes of each kind, so it is stoichiometric, but one side ends in an A plane and the other in a B plane. I subtract $N$ times the bulk energy from the slab energy and divide by twice the cell area. Is the result the surface energy of the A face, of the B face, or of neither? Would a thicker slab help? If not, what else must I calculate to learn which face is favoured during deposition?

\section*{Answer}

It is neither. Your calculation gives the mean of the two surface energies, and the total energy of this slab contains no information about how their sum is divided. A thicker slab gives a better sum, not a division of it.

\subsection*{What the slab energy contains}

Let $S$ be the area of the surface cell and $\mu_A,\mu_B$ the energies at which reservoirs supply one A or one B unit. At zero temperature and pressure, a surface energy is the excess of the energy over the cost of the material, per area. For a slab with $n_A$ and $n_B$ units and faces A and B,
\begin{equation}
S(\gamma_A+\gamma_B)=E_{\rm slab}-n_A\mu_A-n_B\mu_B .
\label{def}
\end{equation}
The slab must be thick enough for its faces not to interact. I also take it to be neutral and insulating, with no net polar charge on either face. Equilibrium with the bulk crystal requires
\begin{equation}
\mu_A+\mu_B=e_b,
\label{eq}
\end{equation}
where $e_b$ is the bulk energy per AB unit. Your slab has $n_A=n_B=N$, so
\begin{align}
S(\gamma_A+\gamma_B)
&=E_{AB}-N(\mu_A+\mu_B)\nonumber\\
&=E_{AB}-Ne_b .
\label{sum}
\end{align}
This is one equation for two unknowns. The replacement
\begin{equation}
\gamma_A\to\gamma_A+w,\qquad \gamma_B\to\gamma_B-w
\label{shift}
\end{equation}
leaves it unchanged for any $w$. Written as $E_{AB}(N)=Ne_b+S(\gamma_A+\gamma_B)$, it also shows why a series of thicknesses does not help: the slope is the bulk energy and the intercept is again the sum.

\subsection*{Symmetric slabs supply the missing equation}

If your crystal has a mirror plane in each atomic plane, as an ideal cubic perovskite has for its (001) planes, you can build a slab with two equivalent A faces. It has $N+1$ A planes and $N$ B planes. The definition gives
\begin{align}
2S\gamma_A
&=E_{AA}-(N+1)\mu_A-N\mu_B\nonumber\\
&=E_{AA}-N(\mu_A+\mu_B)-\mu_A\nonumber\\
&=E_{AA}-Ne_b-\mu_A .
\label{ga}
\end{align}
The slab with two B faces has $N$ A planes and $N+1$ B planes. Using $\mu_B=e_b-\mu_A$,
\begin{align}
2S\gamma_B
&=E_{BB}-N\mu_A-(N+1)\mu_B\nonumber\\
&=E_{BB}-Ne_b-(e_b-\mu_A)\nonumber\\
&=E_{BB}-(N+1)e_b+\mu_A .
\label{gb}
\end{align}
The two surface energies depend on the growth conditions with opposite slopes,
\begin{equation}
\frac{d\gamma_A}{d\mu_A}=-\frac{1}{2S},\qquad
\frac{d\gamma_B}{d\mu_A}=+\frac{1}{2S}.
\label{slopes}
\end{equation}
The factor one half appears because the one extra plane is shared by two faces. Here is a second reason why the AB slab cannot give $\gamma_A$: its excess energy is a fixed number, while $\gamma_A$ changes with the reservoir.

The range of $\mu_A$ is limited. If the separate component phases have energies $g_A$ and $g_B$ per unit, they do not precipitate as long as $\mu_A\le g_A$ and $\mu_B\le g_B$. With equation~(\ref{eq}), the second condition becomes $\mu_A\ge e_b-g_B$, hence
\begin{equation}
e_b-g_B\le\mu_A\le g_A .
\label{window}
\end{equation}
The width of this range is $g_A+g_B-e_b$, the energy released when the compound forms from its components. Any stable intermediate compound narrows it. A phase A$_2$B lying $h$ below A${}+{}$AB requires $\mu_A\le g_A-h$; for SrTiO$_3$ the Ruddlesden--Popper phases such as Sr$_2$TiO$_4$ play this role and must be included.

The error of the half-sum follows from the same equations. Subtracting (\ref{ga}) from (\ref{gb}),
\begin{align}
2S(\gamma_B-\gamma_A)&=E_{BB}-E_{AA}-e_b+2\mu_A\nonumber\\
&=2(\mu_A-\mu_\times),\\
\mu_\times&=\tfrac12(E_{AA}-E_{BB}+e_b).
\end{align}
Therefore
\begin{equation}
\frac{\gamma_A+\gamma_B}{2}-\gamma_A
=\frac{\gamma_B-\gamma_A}{2}
=\frac{\mu_A-\mu_\times}{2S}.
\label{error}
\end{equation}
The half-sum equals the A surface energy at the single chemical potential $\mu_\times$, where the faces cost the same. To find that point you need either both symmetric slabs, or one of them together with the AB slab. Calculating all three also lets you check the sum.

\subsection*{A model crystal with numbers}

Take one orbital per cell in each plane, with level $+D$ on A and $-D$ on B, where $D=2.0$ eV. Each B brings two electrons and A brings none. The lattice constant is $a=0.39$ nm, both in the plane and for the AB repeat along the normal. Each atom has four neighbours in each adjacent plane, with hopping $t=1.0$ eV. For in-plane wavevector $(k_x,k_y)$ the coupling between adjacent planes is $tf$, with
\begin{equation}
f=4\cos\frac{k_xa}{2}\cos\frac{k_ya}{2}.
\end{equation}
In the bulk, the planes above and below add to a coupling $2tf\cos(k_za/2)$. The $2\times2$ Hamiltonian with diagonal $\pm D$ then has levels $\pm\sqrt{D^2+4t^2f^2\cos^2(k_za/2)}$. Two electrons fill the lower one. With a repulsion $R$ per interlayer link and two links per AB unit,
\begin{equation}
e_b=-2\left\langle\sqrt{D^2+4t^2f^2\cos^2\frac{k_za}{2}}\right\rangle+2R,
\end{equation}
where the brackets average over the Brillouin zone.

Let the layer spacing be scaled by $s$, with hopping varying as $s^{-3}$ and repulsion as $s^{-12}$. If $b(t)$ is the band part of $e_b$, a stationary energy at $s=1$ requires $-3t\,b'(t)-24R=0$, so $R=-t\,b'(t)/8=0.416$ eV. To make the surface planes differ from the bulk, I lower the A level at a surface by $0.2$ eV and raise the B level at a surface by $0.4$ eV. These shifts are chosen inputs, not derived from the model.

Integration over the zone gives $e_b=-5.45966$ eV. Diagonalizing slabs with $N=16$ gives
\begin{align*}
E_{AB}&=-86.17408\ \text{eV},\\
E_{AA}&=-87.66616\ \text{eV},\\
E_{BB}&=-90.14166\ \text{eV}.
\end{align*}
The many digits are kept because large energies are subtracted. For your slab,
\begin{align}
S(\gamma_A+\gamma_B)&=-86.17408+16(5.45966)\nonumber\\
&=1.180\ \text{eV}.
\end{align}
One eV per cell is $1.0534$ J/m$^2$, so the sum is $1.24$ J/m$^2$ and its half is $0.62$ J/m$^2$. The symmetric slabs give the same sum independently. Adding (\ref{ga}) and (\ref{gb}) and dividing by two,
\begin{align}
S(\gamma_A+\gamma_B)
&=\tfrac12\left[E_{AA}+E_{BB}-(2N+1)e_b\right]\nonumber\\
&=\tfrac12\left[-177.80782+33(5.45966)\right]\nonumber\\
&=1.180\ \text{eV}.
\end{align}

For the split, choose component energies $g_A=-1.0$ eV and $g_B=-3.5$ eV. The allowed range (\ref{window}) is then $-1.96\le\mu_A\le-1.00$ eV. At its A-rich end,
\begin{align}
S\gamma_A&=\tfrac12\left[-87.66616+87.35456+1.00000\right]\nonumber\\
&=0.344\ \text{eV},
\end{align}
which is $0.36$ J/m$^2$. The same arithmetic with (\ref{gb}) gives $\gamma_B=0.88$ J/m$^2$. At the B-rich end the values are $\gamma_A=0.87$ and $\gamma_B=0.38$ J/m$^2$.

If you took the half-sum for $\gamma_A$, you would be too high by $0.26$ J/m$^2$ at the A-rich end, or 71\% of the correct model value. At the B-rich end you would be too low by $0.25$ J/m$^2$, or 28\%. More seriously for deposition, you would miss the change of preferred face at $\mu_\times=-1.49$ eV. Above this value the A face is cheaper, below it the B face. This comparison concerns equilibrium between ideal faces; growth rates can select another termination.

\subsection*{The same slab energy with another split}

The shift (\ref{shift}) is more than a formal freedom. Keep the bulk Hamiltonian, but increase the lowering of the surface A level from $0.2$ to $1.0$ eV. This makes the A face cheaper. Now raise the surface B level by more than $0.4$ eV, tuning the shift until the AB slab energy returns to $-86.17408$ eV. This happens at about $0.4917$ eV.

The symmetric slabs reveal what has happened. At fixed $\mu_A$, $\gamma_A$ has fallen by $0.17$ J/m$^2$ and $\gamma_B$ has risen by the same amount. The AB energies of the two models also agree at $N=14$, to within $10^{-5}$ eV, so comparing these thicknesses does not expose the difference. Each Hamiltonian does determine its own surface energies, but another calculation is needed to extract them.

\subsection*{If you need only a difference}

You can keep the B face fixed and replace face A by another termination A$'$. Write (\ref{def}) for both slabs and subtract. The energy of the B face cancels:
\begin{equation}
S(\gamma_{A'}-\gamma_A)
=E_{A'B}-E_{AB}-\sum_i\Delta n_i\mu_i .
\label{difference}
\end{equation}
Here $\Delta n_i$ is the number of units of species $i$ added in making A$'$. This is enough to rank reconstructions or adsorbate coverages on one side. It gives no absolute value for that side.

In the model, changing the A level shift alone from $0.2$ to $1.0$ eV leaves the composition unchanged, so all $\Delta n_i=0$. The AB slab energy then gives a change of $-0.17$ J/m$^2$ in $\gamma_A$, in agreement with the symmetric AA slabs.

\subsection*{When no symmetric slab exists}

A slab with equivalent faces requires a crystal symmetry that reverses the surface normal and carries the chosen termination into itself. Zinc blende has none for (111): every such slab exposes one face of each polarity. Whether a separate energy can still be defined depends on the point group.

Consider a closed crystal with outward normal $\mathbf n$, and replace $\gamma(\mathbf n)$ by $\gamma(\mathbf n)+\mathbf c\cdot\mathbf n$, with $\mathbf c$ constant. By the divergence theorem, the total surface energy changes by
\begin{equation}
\oint \mathbf c\cdot\mathbf n\,dS
=\int \nabla\cdot\mathbf c\,dV=0 .
\end{equation}
The total facet energy of a closed body therefore cannot detect $\mathbf c$. Symmetry may still exclude it. Equivalent faces must have equal energies before and after the replacement, so for every point-group operation $\mathcal R$ we need $\mathbf c\cdot\mathcal R\mathbf n=\mathbf c\cdot\mathbf n$ for all $\mathbf n$. This means that $\mathbf c$ must be invariant under the group.

In zinc blende, the twofold rotation about $x$ reverses $c_y$ and $c_z$, and the one about $y$ reverses $c_x$. Hence $\mathbf c=0$, and separate (111) energies can be defined. One way to find them is to calculate tetrahedra bounded by four equivalent faces of one polarity. After subtracting the cost of the material, the facet energy grows as the square of the edge length, the edge energy grows as its first power, and the corners add a constant. At least three sizes are needed to separate these terms, and the faces must be electrically compensated.

In wurtzite, the rotations about the polar axis and the mirrors containing it leave a vector along that axis unchanged. The replacement then adds $c$ to $\gamma(0001)$ and subtracts $c$ from $\gamma(000\bar1)$. Closed-crystal energies fix their sum, while the separate values require a convention. Differences between terminations of the same orientation remain meaningful, because $c$ cancels in (\ref{difference}).

\subsection*{When the sum itself is unsafe}

Suppose the faces carry uncompensated charge densities $\pm\sigma$. In a slab of thickness $L$ and permittivity $\varepsilon$, the field is $\sigma/\varepsilon$ and its energy is
\begin{equation}
E_{\rm field}=\frac{\varepsilon}{2}\left(\frac{\sigma}{\varepsilon}\right)^2SL
=\frac{\sigma^2SL}{2\varepsilon}.
\end{equation}
This grows with thickness, so $E_{AB}-Ne_b$ does not settle to a constant while the charges persist. The faces must first be compensated. The model has no such net charge: the charge enclosed up to a gap in the middle of the slab alternates between plus and minus half the bulk charge transfer, with zero mean. A slab of only five units already gives the sum to within $0.001$ J/m$^2$ of the 16-unit result, but this tests only the decay of the band-energy coupling between the faces, since the model energy contains no electrostatic term.

A local dipole can still make the vacuum potentials on the two sides differ by $\Delta V$. A periodic calculation forces the two potentials to match, which adds an artificial field. If the slab screens this field well, nearly all of $\Delta V$ falls over the vacuum width $L_v$, and the energy error is of size
\begin{equation}
E_{\rm image}\approx\frac{\varepsilon_0S(\Delta V)^2}{2L_v}.
\end{equation}
This is an upper estimate: in a slab that screens less, the field spreads into the slab and the error is smaller. The unscreened model charges give $\Delta V=7.7$ V. For $L_v=2.0$ nm the error is then at most $0.13$ J/m$^2$, about 10\% of the sum. Use a dipole correction for the AB slab. A symmetric slab has no net dipole along its normal.

The step of $7.7$ V is large on the scale of the slab gap of $3.4$ eV, which is a warning about the model: its levels do not respond to the potential made by its own charges. The step does not signal charge transfer between the faces. The A planes are negative and the B planes positive, so it raises the empty A surface level relative to the filled B surface level. About $3.0$ V of it is the potential difference that the alternating charges already produce between neighbouring bulk planes. The planar electrostatic energy of those fixed charges would add $0.18$ J/m$^2$ to the sum, about 15\%. That is a first-order size, not a correction to apply, since self-consistent charges would rearrange. The numerical surface energies belong to the model without this response. Equation~(\ref{sum}) does not depend on that simplification, provided the faces remain independent.

\subsection*{How this compares with a real oxide film}

The model loosely resembles SrTiO$_3$(001), which has a lattice constant near $0.39$ nm, a gap a little above 3 eV, and alternating SrO and TiO$_2$ planes. The bulk gap of the model is larger, $2D=4.0$ eV; the slab gap of $3.4$ eV is set by the shifted surface levels. Surface energies of order 1 J/m$^2$ are reasonable for such a crystal, but the values here are not predictions for it. One orbital replaces each oxide plane, and the unscreened potential step is far larger than I would expect for a real film. If oxygen is exchanged separately from whole SrO or TiO$_2$ units, its chemical potential must be included too. Real deposition also breaks the assumption of bare, unreconstructed faces. An adsorbate that lowers the free energy by a net $0.5$ eV per cell, for example, lowers that face's surface energy by $0.53$ J/m$^2$. This is slightly more than the largest difference between the two faces of the model in the allowed range, so there it could change the preferred termination.

Two other effects are smaller in this example. Relaxing the outer spacing alone contracts it by about 3\% and lowers $\gamma_A$ and $\gamma_B$ by about $0.02$ J/m$^2$ each; deeper spacings add somewhat more. A plane with one orbital cannot rumple, so relaxation in a real oxide can be considerably larger and must be computed. For vibrations, the classical free energy per mode contains $k_BT\ln\omega$. If all three modes of one surface atom soften to $0.7$ of their bulk frequency, the change is $3k_BT\ln0.7$, or $-0.09$ J/m$^2$ per face at 900 K. The softening is an assumption. If it differs between the faces, it also moves the crossing point.

For your film, then, provided symmetric slabs exist and the planes are non-polar, keep the AB result as a check on the sum, and calculate the AA and BB slabs with the same settings. If the planes are charged, the symmetric slabs carry extra electrons or holes, and each face must be compensated in the same way in all three slabs before the sums can be compared. Plot both surface energies over the allowed range of $\mu_A$, including any reconstructions and adsorbates relevant to your deposition conditions. The numerical output below lists the values for the model.

\section*{Calculated quantities}
\begin{verbatim}
half level splitting D: 2.0 eV
hopping: 1.0 eV
surface level shift, A (down): 0.2 eV
surface level shift, B (up): 0.4 eV
lattice constant: 0.39 nm
1 eV per cell equals: 1.0534 J/m2
repulsion per interlayer link: 0.4159 eV
formula units N in thick slab: 16
bulk energy per formula unit: -5.45966 eV
AB slab energy: -86.17408 eV
AA slab energy: -87.66616 eV
BB slab energy: -90.14166 eV
sum of surface energies, AB slab: 1.1805 eV/cell
sum of surface energies, AB slab: 1.2435 J/m2
half of that sum: 0.6218 J/m2
component phase A energy: -1.0 eV
component phase B energy: -3.5 eV
formation energy from components: -0.9597 eV
A-rich mu_A: -1.0000 eV
A-rich gamma_A: 0.3626 J/m2
A-rich gamma_B: 0.8809 J/m2
A-rich error of half-sum as gamma_A: 0.2592 J/m2
B-rich mu_A: -1.9597 eV
B-rich gamma_A: 0.8680 J/m2
B-rich gamma_B: 0.3755 J/m2
B-rich error of half-sum as gamma_A: -0.2463 J/m2
mu_A where gamma_A = gamma_B: -1.4921 eV
second model, A shift (down): 1.0 eV
second model, B shift (up): 0.4917 eV
second model, AB slab energy: -86.17408 eV
second model, change of gamma_A: -0.1742 J/m2
second model, change of gamma_B: 0.1742 J/m2
gamma_A change, one-face method: -0.1742 J/m2
relaxed/ideal outer spacing, A face: 0.9732 (ratio)
relaxed/ideal outer spacing, B face: 0.9705 (ratio)
relaxation change of gamma_A: -0.0172 J/m2
relaxation change of gamma_B: -0.0215 J/m2
bulk electrons moved from B to A: 0.2589 per cell
planar electrostatic part of sum: 0.1825 J/m2
unscreened vacuum potential step: 7.671 V
vacuum thickness: 2.0 nm
periodic-image energy, size: 0.1302 J/m2
sum error of 5-unit slab: -0.000421 J/m2
temperature: 900 K
assumed surface/bulk frequency ratio: 0.7 (ratio)
vibrational change per face: -0.0874 J/m2
AB slab gap: 3.400 eV
thermal excitation factor exp(-gap/2kT): 3.0e-10
free vector components, zinc blende: 0 (count)
free vector components, wurtzite: 1 (count)
\end{verbatim}
